Zero net flow between rarefied vessels at different temperatures, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. One-way flux and the condition for zero net flow

A hot process chamber is joined by a small hole to a cooler vessel that carries the pressure gauge. The gas is so thin that a molecule crosses the hole without meeting another. When the gauge reading has settled, no net amount of gas passes through the hole. The question is whether the gauge then shows the pressure of the hot chamber.

It does not, unless the temperatures are equal. Call the cold vessel 1 and the hot vessel 2, with absolute temperatures T₁ and T₂ and pressures p₁ and p₂. For a single gas the net particle flow vanishes if and only if

p₁/p₂ = √(T₁/T₂).   (1)

The cold vessel has the lower pressure. Equation (1) describes a steady state and not thermal equilibrium, because energy continues to pass from the hot vessel to the cold one.

### Conditions

The derivation uses four conditions.

(a) The mean free path is much larger than the diameter D of the hole. The two streams then pass through each other without collisions.

(b) The wall around the hole is much thinner than D. A molecule that enters the hole from one side leaves on the other.

(c) The area A of the hole is much smaller than the wall area S of either vessel. The hole then hardly disturbs the gas in either vessel, except within a few hole diameters. There the gas also contains molecules that have just come through, but those moving towards the hole still have the distribution of their own vessel.

(d) The walls of each vessel have one uniform temperature. They return every molecule that strikes them, with a velocity that has been thermalised at that temperature. They neither absorb gas nor release it on balance.

The gas is ideal, its molecules have mass m, and k is the Boltzmann constant. Gravity is neglected.

### The velocity distribution in one vessel

Let f(v) d³v be the number of molecules per unit volume with velocity in the element d³v around v. For a gas of number density n, at rest at temperature T, the Maxwell distribution is

f(v) = n g(v),  g(v) = exp(−v²/w²)/(π^(3/2) w³),  w = √(2kT/m).   (2)

The prefactor follows from a Gaussian integral. Put I = ∫ exp(−u²) du over the whole line. Its square is an integral over a plane, and polar coordinates give

I² = 2π ∫₀^∞ r exp(−r²) dr = π,  so I = √π.

Each velocity component therefore contributes √π w to the integral of exp(−v²/w²), the three together give π^(3/2) w³, and g integrates to one.

In a thin gas collisions may be too rare to establish this distribution, but the walls can do so. Suppose that every wall element emits molecules with f = n g(v) for all directions pointing into the vessel. Without forces or collisions a molecule keeps its velocity, and in a steady state f is constant along its straight path. Pick any point in the vessel and any velocity, and trace the path backwards. It ends on a wall, where f = n g(v). The same value therefore holds at the chosen point. The gas is Maxwellian everywhere, and each wall element receives as many molecules as it emits, as condition (d) requires.

Elastic collisions inside the vessel do not change this result. The product of the distribution functions of two colliding molecules depends on their velocities through the sum of their kinetic energies, which a collision conserves. Each collision is therefore as frequent as its reverse. The mean free path need not be large compared with the vessel; condition (a) refers to the hole.

### Pressure and density

Let the x axis be normal to a wall and point towards it. Molecules with normal velocity v_x > 0 strike unit area at the rate v_x f(v) d³v, and each brings normal momentum m v_x. The incoming momentum per unit area and time is

∫_{v_x>0} m v_x² f(v) d³v = ½ n m ⟨v_x²⟩.

The factor ½ appears because the integrand is even in v_x and half of velocity space is included. The emitted molecules have the same distribution in the opposite directions, so their recoil adds an equal amount. Hence

p = n m ⟨v_x²⟩.

To find the average, integrate by parts:

∫ u² exp(−u²) du = ½ ∫ exp(−u²) du = √π/2.

With v_x = w u this gives ⟨v_x²⟩ = w²/2 = kT/m, and therefore

p = n k T.   (3)

### Counting the molecules that reach the hole

Let the x axis now point through the hole, out of the vessel considered. Molecules with velocity v that cross the hole during a short time dt lie, at its start, in a slanted cylinder. The base of the cylinder is the hole, of area A, and its height along the normal is v_x dt. Its volume is A v_x dt and it contains A v_x dt f(v) d³v molecules of this velocity. Division by A dt and summation over the outgoing directions give the one-way flux

Γ = ∫_{v_x>0} v_x f(v) d³v.   (4)

The factor v_x is essential. It makes fast molecules more frequent in the stream than in the gas, and it determines the energy that the stream carries.

In spherical coordinates v_x = v cos θ and d³v = v² sin θ dv dθ dφ. The angle θ runs from 0 to π/2 for the outgoing half of the directions, so that

Γ = n · 2π · ∫₀^(π/2) cos θ sin θ dθ · ∫₀^∞ v³ exp(−v²/w²) dv / (π^(3/2) w³).

The angular integral is [sin²θ/2] between 0 and π/2, which is ½. In the speed integral put s = v²/w². Then v dv = ½ w² ds and v² = w² s, and

∫₀^∞ v³ exp(−v²/w²) dv = ½ w⁴ ∫₀^∞ s exp(−s) ds = ½ w⁴.

The last integral equals 1 by one integration by parts. Collecting factors gives

Γ = n · 2π · ½ · ½ w⁴/(π^(3/2) w³) = n w/(2√π).   (5)

The mean speed follows from the same speed integral, now with the full solid angle 4π and no cosine:

v̄ = ∫ v g(v) d³v = 4π · ½ w⁴/(π^(3/2) w³) = 2w/√π = √(8kT/(πm)).   (6)

Comparison of (5) and (6) gives

Γ = n v̄/4.   (7)

One factor ½ in the quarter selects the molecules moving towards the hole. The other is the mean of cos θ over that half of the directions.

To express Γ by the pressure, insert n = p/(kT) and w = √(2kT/m) in (5):

Γ = [p/(kT)] · √(2kT/m)/(2√π) = p √(2kT/(4π m k²T²)) = p/√(2π m k T).   (8)

At fixed pressure the flux is proportional to 1/√T. A colder gas has slower molecules, which contributes a factor proportional to √T to the flux, but it also has a density proportional to 1/T. The density has the stronger effect. At fixed density, in contrast, Γ is proportional to √T and the hotter gas sends more molecules.

### Subtracting the two streams

Count the flow from vessel 1 to vessel 2 as positive. By conditions (a) and (b) neither stream affects the other, so the net number of molecules crossing per unit time is

J = A(Γ₁ − Γ₂) = [A/√(2π m k)] · (p₁/√T₁ − p₂/√T₂).   (9)

The prefactor is positive. Hence J = 0 requires p₁/√T₁ = p₂/√T₂, which is (1). Conversely, inserting (1) makes the bracket vanish. At given temperatures and given p₂ there is one such p₁, because J increases linearly with p₁. If p₁ lies above the balance value, gas flows from 1 to 2; if it lies below, gas flows from 2 to 1.

Dividing (1) by the temperature ratio, with n = p/(kT), gives the corresponding density ratio:

n₁/n₂ = (p₁/p₂)(T₂/T₁) = √(T₂/T₁).   (10)

The cold vessel has the lower pressure and the higher density. Neither equal pressures nor equal densities give zero flow when the temperatures differ. At equal pressures the net flow runs from cold to hot; at equal densities it runs from hot to cold.

As a numerical check, the integral (4) was evaluated by quadrature for both vessels and the pressure giving equal fluxes was found as a root. With the cold vessel at 300 K, the ratio p₁/p₂ is 0.866 for a hot vessel at 400 K, 0.707 at 600 K and 0.500 at 1200 K. These agree with √(300/T₂). The test also covered a second molecular mass, five times larger.

### Why the mass drops out, and what follows for mixtures

The mass enters (9) through the common prefactor. It sets how much gas flows at a given imbalance, but not where the balance lies. The area of the hole behaves in the same way.

In a mixture whose molecules do not collide in the hole, (9) holds for each species separately, with its own mass and partial pressures. If every species has zero net flow, every pair of partial pressures has the ratio √(T₁/T₂). The total pressures then have this ratio too, and the composition is the same on both sides.

Zero total flow is a weaker requirement. One species may flow to the right while another flows to the left at the same number rate. The total pressures then need not obey (1), because the species have different prefactors. For a mixture, the condition must be imposed species by species.

### A hole of finite size

The role of condition (c) can be seen without collisions. Suppose that all walls of both vessels emit the same number flux Γ, with the directions of a thermal wall. By (4), the flux per unit solid angle is proportional to cos θ for either temperature. A wall element therefore receives the same number of molecules from a given direction whether that direction leads back to its own vessel's walls or through the hole to the other vessel. Its total incoming flux is Γ, equal to what it emits. The uniform flux is thus a steady solution even for a hole that is not small.

What changes is the speed of the molecules that arrive through the hole, and with it the measured density and pressure. Let ε be the typical fraction of directions that lead back through the hole; it is of the order of A/S. Take T₂ = 4T₁, so that speeds in the hot stream are doubled. At equal flux, the hot stream contributes half the usual density to the cold vessel, which lowers n₁ by the fraction ε/2. The cold stream contributes twice the usual density to the hot vessel, which raises n₂ by the fraction ε. To leading order,

n₁/n₂ ≈ 2(1 − 3ε/2).   (11)

For the pressure, the recoil from the walls is unchanged and provides half of p. The incoming half is altered for the fraction ε. In the cold vessel the momentum per incoming molecule is doubled, so p₁ rises by ε/2. In the hot vessel it is halved, so p₂ falls by ε/4. Thus

p₁/p₂ ≈ ½(1 + 3ε/4).   (12)

A particle simulation of two cubes with diffusely emitting walls had A/S = 0.0067. It followed free flights and wall emissions without using (8). With ε set equal to A/S, (11) and (12) give 1.980 and 0.503. The simulation gave 1.981 from the residence times and 0.504 from the wall impulses. The sampling noise of a run of this size is about half a per cent of each ratio, which is comparable with the corrections themselves. The simulation therefore supports the small-hole values 2 and 0.5, but it does not test the corrections in (11) and (12). These also neglect the detailed geometry, since ε is only of the order of A/S. The tests required agreement with the small-hole values 2 and 0.5 within 4 per cent, relative to those values.

## Part 2. Approach to balance, energy flow and practical limits

Vessel 1 is cold and vessel 2 is hot. They have temperatures T₁ and T₂, pressures p₁ and p₂, number densities n₁ and n₂, and are joined by a thin hole of area A and diameter D. The molecular mass is m, k is the Boltzmann constant, and w = √(2kT/m). Part 1 gave the one-way flux from either vessel, the mean speed and the net flow J, counted positive from 1 to 2:

Γ = n v̄/4 = p/√(2π m k T),  v̄ = √(8kT/(πm)),  J = A(Γ₁ − Γ₂).

Zero net flow means p₁/p₂ = √(T₁/T₂). This holds for a collisionless passage and for vessels whose walls thermalise the gas, with A much smaller than the wall area S.

### How closed vessels reach the balance

Let the vessels have volumes V₁ and V₂ and contain N₁ and N₂ molecules. Their wall temperatures are kept constant. The total N = N₁ + N₂ is conserved, since the thin hole itself stores a negligible amount of gas. With n = N/V in each vessel, the rate of change of N₁ is

dN₁/dt = −J = −a₁N₁ + a₂N₂,  a₁ = A v̄₁/(4V₁),  a₂ = A v̄₂/(4V₂).   (13)

Here a₁ and a₂ are the probabilities per unit time that a molecule leaves its vessel. Replacing N₂ by N − N₁ gives

dN₁/dt = −(a₁ + a₂)N₁ + a₂N.

The right-hand side vanishes at N₁* = a₂N/(a₁ + a₂). Subtracting this constant from N₁ leaves

d(N₁ − N₁*)/dt = −(a₁ + a₂)(N₁ − N₁*),

and therefore

N₁(t) − N₁* = [N₁(0) − N₁*] exp(−t/τ),  1/τ = (A/4)(v̄₁/V₁ + v̄₂/V₂).   (14)

The rate 1/τ is positive, so the balance is stable. It is approached from any starting pressures low enough for the passage through the hole to remain collisionless. Since p = NkT/V at fixed T and V, both pressures approach their final values with the same τ.

Equation (13) treats the gas as uniform at every instant. This requires τ to be much longer than the time a molecule needs to cross a vessel and exchange energy with its walls.

We have found the pressure ratio at which the net particle flow through the hole vanishes, and shown that closed vessels approach this balance exponentially with a single relaxation time. What remains is to find the final pressures and the energy carried by the gas, work through an example, and examine the practical limits of the result.
